# Parallel-plate coupling between two facing interconnect sidewalls: a numerical check

```python
"""
Result under test: two facing conducting sidewalls of height h, a distance s
apart in a dielectric of relative permittivity k, have the parallel-plate
coupling capacitance per length  C_pp = eps0 * k * h / s.
For h = 40 nm, s = 20 nm, k = 2.5 this should round to 0.044 fF/um.

Independent road: a two-dimensional field solution for an array of rectangular
lines between two grounded planes. One line in four is at 1 V, all other conductors are
at 0 V, and the charge induced on its neighbour gives the mutual capacitance.
Lengths are in nm; capacitances per length are in fF/um unless stated.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

FF_PER_UM = 1e9              # 1 F/m expressed in fF/um
EPS0 = epsilon_0 * FF_PER_UM # vacuum permittivity in fF/um

height, gap, k_bulk = 40.0, 20.0, 2.5
width, plane_distance = 20.0, 40.0
voltage, run_length_um = 0.7, 100.0
damage_thickness, k_damage = 2.0, 4.0   # rough typical values
cap_thickness, k_cap = 5.0, 5.0         # rough typical values
gap_error = 2.0
breakdown_MV_cm = 5.0                   # rough typical value


def parallel_plate(h, s, k):
    return EPS0 * k * h / s


def field_solution(h, step, damaged=False, capped=False):
    """Return mutual capacitance and mid-height wall flux density (k*V/nm).

    The x range runs from the centre of the driven line, across its whole
    neighbour, to the centre of the next line; both ends are mirror planes.
    """
    pitch = width + gap
    nx = int(round(2 * pitch / step))
    ny = int(round((h + 2 * plane_distance) / step))
    bottom, top = plane_distance, plane_distance + h

    # Permittivity of each square cell
    xc = ((np.arange(nx) + 0.5) * step)[:, None]
    yc = ((np.arange(ny) + 0.5) * step)[None, :]
    k_cell = np.full((nx, ny), k_bulk)
    if damaged:
        from_line_centre = np.abs(xc - pitch * np.round(xc / pitch))
        from_wall = from_line_centre - width / 2
        layer = (from_wall > 0) & (from_wall < damage_thickness)
        k_cell[layer & (yc > bottom) & (yc < top)] = k_damage
    if capped:
        cap = (yc > top) & (yc < top + cap_thickness) & (xc > 0)
        k_cell[cap] = k_cap

    # Each cell gives half its permittivity to each of its four edges
    edge_x = np.zeros((nx, ny + 1))
    edge_x[:, :-1] += k_cell / 2
    edge_x[:, 1:] += k_cell / 2
    edge_y = np.zeros((nx + 1, ny))
    edge_y[:-1, :] += k_cell / 2
    edge_y[1:, :] += k_cell / 2

    index = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    p = np.concatenate([index[:-1, :].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:, :].ravel(), index[:, 1:].ravel()])
    w = np.concatenate([edge_x.ravel(), edge_y.ravel()])
    n = index.size
    flux_matrix = coo_matrix(
        (np.concatenate([w, w, -w, -w]),
         (np.concatenate([p, q, p, q]), np.concatenate([p, q, q, p]))),
        shape=(n, n)).tocsr()

    # Conductors
    x = (np.arange(nx + 1) * step)[:, None]
    y = (np.arange(ny + 1) * step)[None, :]
    tiny = 1e-9
    in_height = (y > bottom - tiny) & (y < top + tiny)
    driven = in_height & (x < width / 2 + tiny)
    neighbour = in_height & (np.abs(x - pitch) < width / 2 + tiny)
    next_line = in_height & (x > 2 * pitch - width / 2 - tiny)
    fixed = driven | neighbour | next_line
    fixed[:, 0] = True
    fixed[:, -1] = True

    potential = np.where(driven, 1.0, 0.0).ravel()
    free = np.flatnonzero(~fixed.ravel())
    source = -(flux_matrix @ potential)[free]
    potential[free] = spsolve(flux_matrix[free][:, free].tocsc(), source)

    charge = (flux_matrix @ potential).reshape(nx + 1, ny + 1)
    mutual = -EPS0 * charge[neighbour].sum()
    wall_column = int(round((width / 2 + gap) / step))
    middle_row = int(round((bottom + h / 2) / step))
    mid_flux = -charge[wall_column, middle_row] / step
    return mutual, mid_flux


# Parallel-plate answer and derived quantities
c_pp = parallel_plate(height, gap, k_bulk)
field_V_m = voltage / (gap * 1e-9)
field_MV_cm = field_V_m / 1e8
sigma_uC_cm2 = epsilon_0 * k_bulk * field_V_m * 100
run_capacitance = c_pp * run_length_um
run_charge = run_capacitance * voltage
assert round(c_pp, 3) == 0.044

# Full field solutions
fine = 0.5
taller = 60.0
c_coarse, _ = field_solution(height, 1.0)
c_full, mid_flux = field_solution(height, fine)
c_tall, _ = field_solution(taller, fine)
c_damaged, _ = field_solution(height, fine, damaged=True)
c_damaged_tall, _ = field_solution(taller, fine, damaged=True)
c_capped, _ = field_solution(height, fine, capped=True)
c_both, _ = field_solution(height, fine, damaged=True, capped=True)

# Sharp corners limit grid convergence; 2 % is far below the fringe share
grid_change = abs(c_full - c_coarse) / c_full
assert grid_change < 0.02

# End effects reach mid-height weakened by about exp(-pi*h/(2*s)), a few percent
mid_ratio = mid_flux / (k_bulk / gap)
assert abs(mid_ratio - 1) < 0.05

# Added height must add exactly the parallel-plate amount, up to end effects
growth_field = c_tall - c_full
growth_formula = parallel_plate(taller - height, gap, k_bulk)
assert abs(growth_field / growth_formula - 1) < 0.01

# Layers in series across the gap
k_series = gap / ((gap - 2 * damage_thickness) / k_bulk
                  + 2 * damage_thickness / k_damage)
growth_damaged = c_damaged_tall - c_damaged
growth_series = parallel_plate(taller - height, gap, k_series)
assert abs(growth_damaged / growth_series - 1) < 0.01

# Direction of each neglected effect in this geometry
assert c_full > c_pp * (1 + 2 * grid_change)
assert c_damaged > c_full
assert c_capped > c_full
assert c_both > max(c_damaged, c_capped)

c_narrow = parallel_plate(height, gap - gap_error, k_bulk)
c_wide = parallel_plate(height, gap + gap_error, k_bulk)


def percent(new, old):
    return 100 * (new / old - 1)


print("INPUTS")
print(f"wall height h = {height:.0f} nm")
print(f"gap s = {gap:.0f} nm")
print(f"relative permittivity k = {k_bulk:.1f}")
print(f"line width = {width:.0f} nm")
print(f"distance to each grounded plane = {plane_distance:.0f} nm")
print(f"voltage = {voltage:.1f} V")
print(f"run length = {run_length_um:.0f} um")
print(f"vacuum permittivity = {epsilon_0:.4e} F/m")
print("PARALLEL-PLATE RESULT")
print(f"ratio h/s = {height / gap:.1f}")
print(f"capacitance per length = {c_pp / FF_PER_UM:.4e} F/m")
print(f"capacitance per length = {c_pp:.4f} fF/um")
print(f"capacitance per length = {c_pp * 10:.3f} pF/cm")
print(f"average gap field = {field_MV_cm:.2f} MV/cm")
print(f"surface charge density = {sigma_uC_cm2:.4f} uC/cm2")
print(f"coupling of the run = {run_capacitance:.2f} fF")
print(f"charge on the run = {run_charge:.2f} fC")
print("FIELD SOLUTION, UNIFORM DIELECTRIC")
print(f"mutual capacitance, 1.0 nm grid = {c_coarse:.4f} fF/um")
print(f"mutual capacitance, 0.5 nm grid = {c_full:.4f} fF/um")
print(f"change on refining the grid = {100 * grid_change:.2f} %")
print(f"fringe part, h = 40 nm = {c_full - c_pp:.4f} fF/um")
c_pp_tall = parallel_plate(taller, gap, k_bulk)
print(f"fringe part, h = 60 nm = {c_tall - c_pp_tall:.4f} fF/um")
print(f"excess over parallel plate = {percent(c_full, c_pp):.1f} %")
print(f"mid-height charge density / formula = {mid_ratio:.4f}")
print(f"growth from 40 to 60 nm, field = {growth_field:.5f} fF/um")
print(f"growth from 40 to 60 nm, formula = {growth_formula:.5f} fF/um")
print("OTHER NEGLECTED EFFECTS (rough layer values)")
print(f"damaged layer per wall = {damage_thickness:.0f} nm, k = {k_damage:.0f}")
print(f"effective k across damaged gap = {k_series:.3f}")
print(f"parallel plate with damage = "
      f"{parallel_plate(height, gap, k_series):.4f} fF/um")
print(f"growth with damage, field = {growth_damaged:.5f} fF/um")
print(f"growth with damage, series formula = {growth_series:.5f} fF/um")
print(f"mutual capacitance with damage = {c_damaged:.4f} fF/um")
print(f"rise from damage = {percent(c_damaged, c_full):.1f} %")
print(f"cap over the lines = {cap_thickness:.0f} nm, k = {k_cap:.0f}")
print(f"mutual capacitance with cap = {c_capped:.4f} fF/um")
print(f"rise from cap = {percent(c_capped, c_full):.1f} %")
print(f"mutual capacitance with both = {c_both:.4f} fF/um")
print(f"both, excess over parallel plate = {percent(c_both, c_pp):.1f} %")
print(f"parallel plate, gap {gap - gap_error:.0f} nm = {c_narrow:.4f} fF/um "
      f"({percent(c_narrow, c_pp):+.1f} %)")
print(f"parallel plate, gap {gap + gap_error:.0f} nm = {c_wide:.4f} fF/um "
      f"({percent(c_wide, c_pp):+.1f} %)")
print(f"rough breakdown field = {breakdown_MV_cm:.0f} MV/cm")
print(f"breakdown field / average field = {breakdown_MV_cm / field_MV_cm:.0f}")
print("all tests passed")
```

Running it gives:

```
INPUTS
wall height h = 40 nm
gap s = 20 nm
relative permittivity k = 2.5
line width = 20 nm
distance to each grounded plane = 40 nm
voltage = 0.7 V
run length = 100 um
vacuum permittivity = 8.8542e-12 F/m
PARALLEL-PLATE RESULT
ratio h/s = 2.0
capacitance per length = 4.4271e-11 F/m
capacitance per length = 0.0443 fF/um
capacitance per length = 0.443 pF/cm
average gap field = 0.35 MV/cm
surface charge density = 0.0775 uC/cm2
coupling of the run = 4.43 fF
charge on the run = 3.10 fC
FIELD SOLUTION, UNIFORM DIELECTRIC
mutual capacitance, 1.0 nm grid = 0.0572 fF/um
mutual capacitance, 0.5 nm grid = 0.0570 fF/um
change on refining the grid = 0.24 %
fringe part, h = 40 nm = 0.0128 fF/um
fringe part, h = 60 nm = 0.0128 fF/um
excess over parallel plate = 28.8 %
mid-height charge density / formula = 0.9835
growth from 40 to 60 nm, field = 0.02213 fF/um
growth from 40 to 60 nm, formula = 0.02214 fF/um
OTHER NEGLECTED EFFECTS (rough layer values)
damaged layer per wall = 2 nm, k = 4
effective k across damaged gap = 2.703
parallel plate with damage = 0.0479 fF/um
growth with damage, field = 0.02393 fF/um
growth with damage, series formula = 0.02393 fF/um
mutual capacitance with damage = 0.0612 fF/um
rise from damage = 7.3 %
cap over the lines = 5 nm, k = 5
mutual capacitance with cap = 0.0623 fF/um
rise from cap = 9.3 %
mutual capacitance with both = 0.0666 fF/um
both, excess over parallel plate = 50.4 %
parallel plate, gap 18 nm = 0.0492 fF/um (+11.1 %)
parallel plate, gap 22 nm = 0.0402 fF/um (-9.1 %)
rough breakdown field = 5 MV/cm
breakdown field / average field = 14
all tests passed
```
